# Testing a Schottky-emission fit against the permittivity it implies

## Problem

An insulating film of thickness $d=10$ nm lies between two metal electrodes at $T=300$ K. Between 0.1 and 0.5 V, a plot of $\ln I$ against $\sqrt V$ is straight, with slope $S=20\ \mathrm{V^{-1/2}}$. The plot is read as Schottky emission: electrons cross, by thermal energy alone, a contact barrier that the field lowers.

Assume a uniform field $F=V/d$ with no contact offset, and a prefactor, emitting area and temperature that do not depend on $V$.

1. Derive the barrier lowering and the slope of $\ln I$ against $\sqrt V$.
2. Show that the data imply a relative permittivity near 0.54.
3. Explain why this value is unphysical, and find the largest slope that the ideal law allows.
4. The law of part 1 counts the image charge in the emitting electrode alone. What limit on the slope follows when the second electrode is included?
5. For a film resembling titanium dioxide, judge which neglected effects could account for the slope.

## Solution

The algebra uses atomic units, in which $\hbar$, the electron mass, the elementary charge and $4\pi\epsilon_0$ equal 1. Numbers are in eV, nm and V. $V$ and $F$ are positive magnitudes, $x$ is the distance from the emitting metal into the film, and energies are measured from that metal's Fermi level.

### 1. Lowering and slope

An electron at $x$ induces positive charge on the metal surface. In the film, this charge acts like a unit positive charge at $-x$, because the electron and that mirror charge together give a constant potential on the plane $x=0$, as a metal surface requires. Their separation is $2x$, so in a medium of relative permittivity $\varepsilon$ the attraction is

$$
\frac{1}{\varepsilon(2x)^2}=\frac{1}{4\varepsilon x^2}.
$$

The energy is minus the work needed to take the electron from $x$ to infinity:

$$
-\int_x^\infty\frac{dx'}{4\varepsilon x'^2}=-\frac{1}{4\varepsilon x}.
$$

Let $\phi$ be the barrier without image force or field. The applied field pulls the electron into the film and contributes $-Fx$, so

$$
U(x)=\phi-Fx-\frac{1}{4\varepsilon x}.
$$

At the top the derivative vanishes:

$$
-F+\frac{1}{4\varepsilon x_m^2}=0
\quad\Rightarrow\quad
x_m=\frac{1}{2\sqrt{\varepsilon F}} .
$$

The second derivative, $-1/(2\varepsilon x_m^3)$, is negative, so this is a maximum. The two lowering terms are equal there:

$$
Fx_m=\frac12\sqrt{\frac F\varepsilon},\qquad
\frac{1}{4\varepsilon x_m}=\frac{2\sqrt{\varepsilon F}}{4\varepsilon}=\frac12\sqrt{\frac F\varepsilon}.
$$

The total lowering is therefore $\Delta=\sqrt{F/\varepsilon}$.

Now the current. Let $E$ be the part of an electron's energy that belongs to motion along $x$. The flux carried by states in a range $dE$ follows from $v_x\,dk_x=dE$ and an integral over the transverse momentum $k$. Since the barrier is many $kT$ high, the Boltzmann factor may replace the Fermi function:

$$
\frac{2}{(2\pi)^3}\,dE\int_0^\infty 2\pi k\,e^{-(E+k^2/2)/k_BT}\,dk
=\frac{k_BT}{2\pi^2}\,e^{-E/k_BT}\,dE .
$$

Here the factor 2 counts spin, and the free-electron mass is used. From here on $kT$ means the thermal energy $k_BT$. If every electron with $E>\phi-\Delta$ crosses and none below does, integration gives the current density

$$
J=\frac{(kT)^2}{2\pi^2}\,e^{-(\phi-\Delta)/kT}.
$$

Multiplying by the area, taking the logarithm and inserting $F=V/d$,

$$
\ln I=\text{constant}+\frac{1}{kT}\sqrt{\frac{V}{\varepsilon d}},
\qquad
S=\frac{1}{kT\sqrt{\varepsilon d}} .
$$

The barrier height, area and prefactor affect the intercept but not the slope.

### 2. The permittivity implied by the data

Squaring and solving for $\varepsilon$,

$$
\varepsilon=\frac{1}{d\,(kT\,S)^2}.
$$

To use eV and nm, the 1 in the numerator is replaced by one hartree times one bohr:

$$
C=\frac{e^2}{4\pi\epsilon_0}=1.440\ \text{eV nm}.
$$

One volt changes an electron's energy by one eV, so $V/d$ in V/nm is also the force in eV/nm. With $kT=0.025852$ eV,

$$
kT\,S=0.025852\times20=0.5170\ \mathrm{eV\,V^{-1/2}} .
$$

The fit thus demands a lowering of 0.517 eV at 1 V. Then

$$
\varepsilon=\frac{1.440}{10\times(0.5170)^2}=0.54 .
$$

As a check on the derivation, the barrier top was located numerically for this permittivity, and the thermal flux above it was integrated at nine voltages between 0.1 and 0.5 V. The fitted slope was $20.0\ \mathrm{V^{-1/2}}$.

### 3. Why the value is unphysical

Consider the film's bound electrons, $N$ per unit volume, each held by a restoring force with resonance frequency $\omega_0$ and damping $\gamma$. The field of an approaching electron rises with time; the simplest such drive is $\mathcal E=\mathcal E_0e^{st}$ with $s\ge0$. The displacement $y$ obeys

$$
\ddot y+\gamma\dot y+\omega_0^2y=-\mathcal E .
$$

A solution proportional to $e^{st}$ has $\ddot y=s^2y$ and $\dot y=sy$, so

$$
y=-\frac{\mathcal E}{\omega_0^2+\gamma s+s^2}.
$$

The polarization is $P=-Ny$. Since $\varepsilon\mathcal E=\mathcal E+4\pi P$,

$$
\varepsilon=1+\frac{4\pi N}{\omega_0^2+\gamma s+s^2}\ \ge 1 .
$$

The static case is $s=0$, and further resonances add further positive terms. Physically, bound charge yields to a slow or growing force and partly screens it. A value of 0.54 would need charge that moves against the force and strengthens the field.

An oscillating field differs: $s^2$ becomes $-\omega^2$, and just above a resonance the added term can be negative. That is not the response required of a single passage over the barrier.

Setting $\varepsilon=1$ in the slope formula gives the upper limit of the ideal law for this thickness and temperature:

$$
S_1=\frac{1}{kT}\sqrt{\frac{C}{d}}=\frac{0.3795}{0.025852}=14.7\ \mathrm{V^{-1/2}} .
$$

The measured slope exceeds it. Because $\varepsilon\propto1/d$ at fixed $S$ and $T$, even $\varepsilon=1$ would require a film only 5.4 nm thick. A small thickness error does not remove the conflict.

### 4. The limit set by the second electrode

The position of the barrier top reveals another inconsistency. From part 1, $x_m=\Delta/(2F)$. At 0.1 V the fit demands $\Delta=0.1635$ eV, and $F=0.01$ eV/nm, so

$$
x_m=\frac{0.1635}{2\times0.01}\approx8.2\ \text{nm}.
$$

This is most of the way to the other metal, whose image charge cannot then be ignored.

Let $W(x)$ be the image energy with both electrodes included. For two like metal plates it is symmetric about the middle of the film, and

$$
U(x)=\phi-\frac{V}{d}x+W(x).
$$

For any point in the far half, its mirror point in the near half has the same $W$ but a higher $-Vx/d$. The maximum must therefore lie at $x_m<d/2$. As $V$ changes, the top also moves, but this does not affect its height to first order because $dU/dx=0$ there. Hence

$$
\frac{d\Delta}{dV}=\frac{x_m}{d}<\frac12 .
$$

Since $dV/d\sqrt V=2\sqrt V$, the local slope obeys

$$
\frac{1}{kT}\frac{d\Delta}{d\sqrt V}
=\frac{2\sqrt V}{kT}\,\frac{x_m}{d}
<\frac{\sqrt V}{kT}.
$$

At 0.1 V the right side is $0.316/0.02585=12.2\ \mathrm{V^{-1/2}}$. A slope of 20 is excluded wherever $\sqrt V\le kT\,S$, that is, below about 0.27 V, **whatever the permittivity**. The number 0.54 is thus what the one-electrode formula returns, but it does not describe a consistent barrier in this film.

### 5. A film resembling titanium dioxide

**The ideal prediction.** Take rough values: optical permittivity 6, static permittivity 30, barrier 1 eV and electron mass 1, or 0.4 along a light direction. The optical permittivity is the better choice for the image force. At 0.5 V the barrier top is 1.1 nm from the metal, a distance that takes about 16 fs at the thermal speed $\sqrt{kT/m}$. The electron is faster nearer the metal, where the potential is lower, so the true time is shorter, about 9 fs. It is still several times the electronic period of about 1.4 fs for a rough 3 eV gap, so the bound electrons follow; the slower lattice responds less fully. The ideal slope is

$$
\frac{14.68}{\sqrt6}=5.99\ \mathrm{V^{-1/2}},
$$

and including both electrode images changes it only to 5.93.

**Corrections to the current.** These were fitted over 0.1 to 0.5 V with the permittivity held at 6.

- *Tunnelling just below the top.* A semiclassical (WKB) calculation multiplies the current by 1.03 at 0.1 V and by 1.49 at 0.5 V. This adds 0.9 to the slope, or 2.3 for the light mass. The calculation omits wave reflection at the steep contact, which reduces this addition and, for the free-electron mass, can even make it negative. The WKB values are therefore generous estimates.
- *Drift-limited emission.* If collisions near the barrier make the prefactor proportional to $F$, $\ln I$ gains $\ln V$. Its local slope is $2/\sqrt V$, and the fitted addition is 4.1. This is an upper estimate: the rounded barrier top gives a prefactor closer to $F^{3/4}$ and an addition of about 3. With this correction alone, the data give $\varepsilon=[14.68/(20-4.06)]^2=0.85$, still below 1.
- *Reverse current.* The factor $1-e^{-V/kT}$ adds about 0.04.

Added to the one-electrode slope, these give about 11, or 12 for the light mass. Simple addition is an estimate, but the result remains well short of 20.

**Temperature and contact offset.** At fixed $S$ and $d$, $\varepsilon\propto T^{-2}$. A permittivity of 6 would need 90 K, whereas a constant temperature above 300 K moves the inferred value further below 1.

Self-heating that grows with voltage is different. Since $\ln J$ contains $-(\phi-\Delta)/kT$, a temperature that rises with $V$ adds to the slope. For a 1 eV barrier and $\varepsilon=6$, a rise of roughly 50 K between 0.1 and 0.5 V would supply the missing growth of the current. However, a slope of 20 means that the current grows by a factor $e^{20(0.707-0.316)}$, about 2500, over this range. If the temperature rise is proportional to the power $IV$, nearly all of it occurs near the upper end, and the plot bends upward instead of staying straight.

An opposing contact offset $V_0$ changes the field to $(V-V_0)/d$. Let $S_6=5.99\ \mathrm{V^{-1/2}}$ be the ideal slope for $\varepsilon=6$. Then

$$
\frac{d}{d\sqrt V}\left(S_6\sqrt{V-V_0}\right)
=S_6\sqrt{\frac{V}{V-V_0}} .
$$

Setting this equal to $S$ and squaring gives $V-V_0=V(S_6/S)^2$. Since the ideal slope varies as $\varepsilon^{-1/2}$, $(S_6/S)^2=0.5386/6$, and

$$
V_0=V\left(1-\frac{0.5386}{6}\right).
$$

The required offset is 0.09 V at the lower end and 0.46 V at the upper end, so no constant offset gives the straight line while $V>V_0$.

When $V<V_0$ the field in the film is reversed. The barrier top then lies near the far electrode, and its height falls almost as fast as $V$ rises, so the current grows steeply. With $\varepsilon=6$, both electrode images and $V_0\approx0.29$ V, the slope fitted over the whole range is about 20, but the local slope varies between about 9 and 26. If collisions in the film limit the current, the variation narrows to about 14 to 22, which scattered data could hide. A contact offset is therefore a possible explanation.

**A non-uniform field.** Suppose the field at the emitting contact is $gV/d$. The lowering becomes $\sqrt{gV/(\varepsilon d)}$, so the uniform-field analysis returns $\varepsilon/g$. For $\varepsilon=6$,

$$
g=\frac{6}{0.5386}=11.1 .
$$

It is tempting to infer a layer of thickness $d/g=0.90$ nm that carries the whole voltage. That picture fails when the band beyond the layer is flat. At 0.1 V the formula gives a lowering of 0.164 eV, but the barrier outside the layer still stands near $\phi-V$, and the lowering computed with the near electrode's image alone is 0.106 eV. The local slope then varies between 20 and 35, so the plot is not straight.

At 0.5 V the layer field would be 5.6 MV/cm, and most electrons would tunnel below the barrier top instead of passing over it. To see why, let $\omega=\sqrt{|U''(x_m)|/m}$, with $m$ the electron mass in the film. At an energy $\delta$ below a parabolic top, transmission falls roughly as $e^{-2\pi\delta/\omega}$, while the electron supply grows as $e^{\delta/kT}$. The supply wins if $u=\omega/(2\pi kT)$ exceeds 1, and most of the current then comes from well below the top. Here $u=3.1$. The electrons still need thermal energy to reach the flat band beyond the layer, near $\phi-V$, but the Schottky formula no longer describes their current. The factor $g$ therefore measures the misfit; it does not measure a layer thickness.

**A different law.** In Poole–Frenkel emission, an electron leaves a fixed positive centre inside the film. The attraction is $1/(\varepsilon x^2)$, so the energy is $-Fx-1/(\varepsilon x)$. Its maximum is at $x=1/\sqrt{\varepsilon F}$, and the lowering is $2\sqrt{F/\varepsilon}$, twice the Schottky value. Suppose that the density of free carriers is proportional to the emission rate. Their drift gives the current a further factor $F$, so the quantity to plot is $\ln(I/V)$. Subtracting the fitted slope of $\ln V$,

$$
\varepsilon_{\rm PF}=\left(\frac{2\times14.68}{20-4.06}\right)^2=3.4 .
$$

This value is physically possible, though below the rough value of 6. It depends on the assumption about the carriers: without compensating acceptors, their density varies as the square root of the emission rate, the slope due to the lowering is halved, and the same data give 0.85. At 0.1 V, moreover, the barrier top would lie $\sqrt{1.440/(3.4\times0.01)}\approx6.5$ nm from the centre, a distance over which the electrodes of a 10 nm film screen its attraction. The bulk formula is then inaccurate. With both electrodes included, a permittivity of 3.4 gives a fitted slope due to the lowering of at most about 14, instead of 15.9, for centres 0.5 to 5 nm from the emitting electrode. The mechanism is a candidate, but it is not established. If $\ln I$ is strictly straight against $\sqrt V$, then $\ln(I/V)$ is not, so precise data over a wider range would help to separate the laws.

**Comparison with real devices.** The mean field here, 0.1 to 0.5 MV/cm, lies below a rough breakdown field of 1 MV/cm for such a film. Besides the absence of a contact offset, the uniformity of the field is open to doubt. Ionized donors of density $n$ change the field across the film by $en d/(\epsilon_0\varepsilon_s)$, where $\varepsilon_s$ is the static permittivity. This equals the mean field $V/d$ when

$$
n=\frac{\epsilon_0\varepsilon_sV}{ed^2}.
$$

At 0.5 V the density is about $8\times10^{18}\ \mathrm{cm^{-3}}$, and it is proportionally lower at smaller voltages. Oxygen-deficient switching oxides can contain donors at this level or above, and conducting filaments can concentrate the field further. The effect on the inferred permittivity depends on the field profile. A contact field enhanced by a constant factor $g$ lowers it by that same factor. Fixed donors spread evenly through a fully depleted film instead add a constant contact field, which makes the slope smaller and raises the inferred value.

The data therefore rule out ideal Schottky emission in the uniform field $V/d$, but the slope alone does not identify the mechanism that replaces it. Temperature and thickness series, together with a permittivity measured separately, would test the alternatives.

## Table of computed values

```
Film thickness: 10.0 nm; temperature: 300 K
Measured slope S: 20.0 V^-1/2
Thermal energy kT: 0.025852 eV
e^2/(4 pi eps0) = hartree*bohr: 1.43996 eV nm
Lowering at 1 V for eps = 1: 0.3795 eV
Lowering at 1 V demanded by S: 0.5170 eV
DEDUCED RELATIVE PERMITTIVITY: 0.5386
Slope from simulated flux at that value: 20.0000 V^-1/2
Largest ideal slope (eps = 1): 14.679 V^-1/2
Thickness that would give eps = 1: 5.39 nm
Driven bound charge, response (positive): 0.8065
Rough optical, static permittivity: 6, 30
Rough barrier: 1.0 eV; masses: 1.0, 0.4 m_e
Voltage range: 0.10 to 0.50 V
Mean field range: 0.10 to 0.50 MV/cm
Rough breakdown field: 1.0 MV/cm
Ideal slope, optical permittivity: 5.992 V^-1/2
Barrier-top position at upper voltage: 1.095 nm
Transit time to barrier top: 16.2 fs
Electronic period for rough 3 eV gap: 1.38 fs
Tunnelling factor, lower voltage: 1.034
Tunnelling factor, upper voltage: 1.491
Slope added by tunnelling: 0.92 V^-1/2
Same for light mass: 2.30 V^-1/2
Slope added by prefactor ~ field: 4.06 V^-1/2
Permittivity with that prefactor only: 0.848
Slope added by reverse current: 0.036 V^-1/2
Sum of ideal slope and additions: 11.01 V^-1/2
Same sum for light mass: 12.38 V^-1/2
Ideal slope with both electrode images: 5.93 V^-1/2
Temperature needed for optical permittivity: 89.9 K
Offset needed at lower voltage: 0.091 V
Offset needed at upper voltage: 0.455 V
Donor density spoiling uniform field: 8.29e+18 cm^-3
Poole-Frenkel permittivity from ln(I/V): 3.39
Field factor g needed: 11.14
Equivalent layer thickness d/g: 0.898 nm
Layer field at upper voltage: 5.57 MV/cm
Layer lowering at lower voltage, formula: 0.1635 eV
Layer lowering at lower voltage, actual: 0.1060 eV
Layer local slope, least: 20.0 V^-1/2
Layer local slope, greatest: 35.1 V^-1/2
Layer tunnelling parameter (thermal if < 1): 3.13
```
